# Why Varshni and Bose-Einstein gap fits disagree at low temperature

**Q:** I fitted the gap of a wide-gap semiconductor above liquid-nitrogen temperature with two formulas. Both follow the data well, yet they return different zero-temperature gaps. Which formulas am I really comparing?

**A:** Write $E(T)=E(0)-\Delta(T)$, with $T$ in kelvin and $\Delta$ the thermal reduction of the gap. Varshni's empirical form is

$$\Delta_V=\frac{\alpha T^2}{T+\beta},\qquad \alpha,\beta>0 .$$

The other form comes from one harmonic oscillator of energy $k_B\Theta$. Let the gap depend on its displacement $u$ to second order. The linear term averages to zero, so the gap changes by a constant times $\langle u^2\rangle$. Since $u\propto a+a^\dagger$, and $aa$ and $a^\dagger a^\dagger$ have no diagonal elements,

$$\langle u^2\rangle\propto\langle aa^\dagger+a^\dagger a\rangle=2n+1 .$$

With $x=\Theta/T$ and $z=e^{-x}$, the mean occupation is

$$n=\frac{\sum_m m z^m}{\sum_m z^m}=\frac{z}{1-z}=\frac1{e^x-1}.$$

Call the gap change $-a_B(2n+1)$, with $a_B>0$. The part $-a_B$ survives at $T=0$ and belongs to $E(0)$. The thermal part is $\Delta_B=2a_Bn$. Setting $\alpha=2a_B/\Theta$ gives

$$\Delta_B=\frac{\alpha\Theta}{e^{\Theta/T}-1}.$$

**Q:** How does each one leave zero temperature?

**A:** For $T\ll\beta$, take $\beta$ out of Varshni's denominator and use the geometric series:

$$\Delta_V=\frac{\alpha T^2}{\beta}\frac1{1+T/\beta}
=\frac{\alpha}{\beta}T^2-\frac{\alpha}{\beta^2}T^3+\dots$$

For the oscillator, take out $e^x$ instead:

$$\Delta_B=\alpha\Theta\frac{e^{-x}}{1-e^{-x}}
=\alpha\Theta\left(e^{-\Theta/T}+e^{-2\Theta/T}+\dots\right).$$

The first shift is quadratic. The second is exponentially small, because exciting the oscillator costs a finite energy.

**Q:** Could a clever choice of parameters make them agree there?

**A:** No. As $T\to0$, $\Delta_V/T^2\to\alpha/\beta>0$. But $\Delta_B/T^2=(\alpha/\Theta)\,x^2/(e^x-1)$, which tends to zero for every positive $\Theta$.

The logarithmic slope $p=d\ln\Delta/d\ln T$ shows the same thing without the amplitude. From $\ln\Delta_V=\ln\alpha+2\ln T-\ln(T+\beta)$,

$$p_V=2-\frac{T}{T+\beta}=\frac{T+2\beta}{T+\beta}\to2 .$$

For the oscillator, $d\ln T=-d\ln x$, so

$$p_B=x\frac{d}{dx}\ln(e^x-1)=\frac{x}{1-e^{-x}}\to\frac{\Theta}{T},$$

which grows without limit on cooling.

**Q:** Then why do they look so similar when it is warm?

**A:** Both become straight lines. For $T\gg\beta$,

$$\Delta_V=\frac{\alpha T}{1+\beta/T}=\alpha\left(T-\beta+\frac{\beta^2}{T}-\dots\right).$$

For the oscillator, $e^x-1=x(1+x/2+x^2/6+\dots)$. The reciprocal of the bracket is $1-x/2+(1/4-1/6)x^2+\dots$, so

$$\Delta_B=\alpha T\frac{x}{e^x-1}
=\alpha\left(T-\frac{\Theta}{2}+\frac{\Theta^2}{12T}+\dots\right).$$

The lines coincide if $\alpha$ is the same and $\beta=\Theta/2$.

There is a closer relation. Replace $e^x-1$ in $\Delta_B$ by its first two terms, $x+x^2/2$:

$$\frac{\alpha\Theta}{x+x^2/2}
=\frac{\alpha\Theta T^2}{\Theta T+\Theta^2/2}
=\frac{\alpha T^2}{T+\Theta/2}.$$

This is Varshni's formula with $\beta=\Theta/2$. It is the oscillator law with the exponential cut after its quadratic term. The cut is harmless for small $x$. For large $x$ it replaces exponential growth of the denominator by quadratic growth, and that produces the $T^2$ shift. The omitted terms are all positive, so for this matched pair $\Delta_V>\Delta_B$ at every $T>0$.

**Q:** Can you put numbers on the matched pair?

**A:** Take $\alpha=0.6$ meV/K, $\Theta=500$ K and $\beta=250$ K. At 20 K, Varshni's leading term is $0.6\times20^2/250=0.96$ meV, and the full formula gives 0.89 meV. The oscillator has $x=25$ and gives $300\,e^{-25}=4.2\times10^{-9}$ meV.

| $T$ (K) | $\Delta_V$ (meV) | $\Delta_B$ (meV) |
|---:|---:|---:|
| 20 | 0.89 | $4.2\times10^{-9}$ |
| 40 | 3.31 | 0.0011 |
| 80 | 11.6 | 0.58 |
| 300 | 98.2 | 69.9 |

The logarithmic slopes at 20 K are 1.93 and 25.0. The largest difference between the two shifts, found by numerical maximization, is 28 meV near 291 K. Matching the high-temperature lines is therefore not what a fit over a finite range does. A fit adjusts $\alpha$, $\beta$ and $E(0)$ to reduce the mismatch inside its range, and its $\beta$ need not equal the other fit's $\Theta/2$.

**Q:** A crystal has many phonons. What does a quadratic shift say about them?

**A:** Add the modes with a spectral weight $f(\varepsilon)$:

$$\Delta(T)=\int_0^\infty\frac{f(\varepsilon)}{e^{\varepsilon/k_BT}-1}\,d\varepsilon .$$

Suppose $f=A\varepsilon^s$ near zero, with $s>0$. At low temperature only small $\varepsilon$ matters. Put $\varepsilon=k_BTy$ and expand the Bose factor as $\sum_{m\ge1}e^{-my}$:

$$\Delta\simeq A(k_BT)^{s+1}\sum_{m=1}^\infty\int_0^\infty y^se^{-my}dy
=A(k_BT)^{s+1}\Gamma(s+1)\zeta(s+1).$$

A $T^2$ law corresponds to $s=1$. As $\Gamma(2)\zeta(2)=\pi^2/6$, Varshni's coefficient requires $A=6\alpha/(\pi^2\beta k_B^2)$.

If a non-negative, integrable weight starts at $\varepsilon_1>0$, then each $\varepsilon\ge\varepsilon_1$ satisfies

$$n(\varepsilon,T)\le\frac{e^{-\varepsilon_1/k_BT}}{1-e^{-\varepsilon_1/k_BT}},$$

and the whole shift is exponentially small. The single oscillator is such a case. The two fits thus make opposite assumptions about low-energy phonons.

**Q:** Acoustic phonons reach zero energy. Does that make Varshni right?

**A:** Not in general. In three dimensions the number of acoustic modes per energy grows as $\omega^2$, and the thermal mean-square displacement per mode as $n/\omega$. If the gap responded to displacement itself, the weight would be $\omega^2/\omega=\omega$, and $T^2$ would follow. But moving the whole crystal rigidly cannot change its gap. A local response must involve strain, which brings a factor $q^2\propto\omega^2$. The weight becomes $\omega^3$, and the shift becomes $T^4$.

A scalar cubic lattice with equal masses and springs illustrates this. I summed its modes on a grid of 200 wave vectors per direction at temperatures 0.09 and 0.11, in units of $\hbar\sqrt{\text{spring constant}/\text{mass}}/k_B$. The effective powers of $T$ were 2.05 for mean-square displacement and 4.05 for mean-square strain. The first includes a grid error: with points concentrated near zero wave vector it becomes 2.01, while the second stays at 4.05.

There is one qualification. A carrier at a band edge can also recoil. In second order, with recoil energy $E_q=\hbar^2q^2/2m$, absorption and emission contribute

$$|g_q|^2n\left[\frac1{-E_q+\hbar\omega}+\frac1{-E_q-\hbar\omega}\right]
=-\frac{2E_q|g_q|^2n}{E_q^2-(\hbar\omega)^2}.$$

For strain coupling, $|g_q|^2\propto q^2/\omega\propto q$. When $E_q\ll\hbar\omega$, the factor multiplying $|g_q|^2n$ is constant, and the $q^2dq$ modes give weight $q^3$, hence $T^4$. When $E_q\gg\hbar\omega$, that factor varies as $q^{-2}$, the weight is $q$, and a $T^2$ contribution appears. The two regimes have opposite signs. For $E_q\ll\hbar\omega$ the constant factor is $+1/(mv^2)$, where $v$ is the sound speed, so this $T^4$ term widens the gap; the $T^2$ term narrows it. The change occurs around $k_BT\sim2mv^2$, with the sign reversing near $0.4\times2mv^2$. So $T^4$ is the limiting law for short-range coupling, while a quadratic part can exist above that scale. I leave this recoil part out of the example below and estimate its size afterwards.

**Q:** Show me what happens in a fit when the true gap is known.

**A:** I use a synthetic gap in the rough regime of GaN, with $E(0)=3500$ meV. Its acoustic weight is $A\varepsilon^3$ up to $\varepsilon_D=30$ meV, and one optical oscillator sits at 80 meV. At high temperature $n\simeq k_BT/\varepsilon$, so the acoustic slope is $S=k_B\int f/\varepsilon\,d\varepsilon=k_BA\varepsilon_D^3/3$. I choose $S=0.25$ meV/K, and an optical slope of 0.30 meV/K. Then $A=3S/(k_B\varepsilon_D^3)=3.22\times10^{-4}$ meV$^{-3}$. With $k_BT=1.723$ meV at 20 K, the shift is

$$\Delta=\frac{\pi^4}{15}A(k_BT)^4=6.494\times3.22\times10^{-4}\times8.82\approx0.0185\ \text{meV}.$$

I sampled the gap every 10 K from 80 to 600 K, without noise, and made unweighted least-squares fits with three free parameters each.

| Fit | $E(0)$ (meV) | $\alpha$ (meV/K) | $\beta$ or $\Theta$ (K) |
|---|---:|---:|---:|
| Varshni | 3504.0 | 0.729 | 710 |
| Oscillator | 3494.2 | 0.504 | 531 |

The root-mean-square errors relative to the synthetic gap are 0.52 and 0.96 meV. At 300 K the fits differ by only 0.2 meV. Their zero-temperature gaps differ by 9.8 meV, or 0.0098 eV.

**Q:** Is all of that 9.8 meV caused by extrapolation?

**A:** No. At 80 K, the coldest fitted point, the curves are already 4.29 meV apart: 3498.12 against 3493.83 meV. Below 80 K, Varshni rises by a further $0.7288\times80^2/790.4=5.90$ meV. The oscillator rises by 0.35 meV. Extrapolation therefore adds 5.55 meV, and $4.29+5.55=9.84$ meV.

The synthetic gap itself rises by 3.12 meV below 80 K. At 80 K it is 3496.88 meV, already between the two fits. From there Varshni extrapolates too steeply and the oscillator too flatly, so here the true $E(0)$ also lies between them.

Starting the same sampling at 10 K reduces the difference to 5.2 meV. It does not vanish here, because each fit still compromises over the whole range up to 600 K with a different curve shape. Fitting only 10 to 300 K reduces it to about 1.9 meV.

**Q:** How close is this to a real GaN device, and does the difference matter?

**A:** A gap near 3.5 eV, falling by some tens of meV on warming to room temperature, is the right rough scale; the synthetic gap falls by 60.5 meV. Lattice expansion is not a separate term. With a rough gap deformation potential of $-8$ eV and volume expansion of $1.4\times10^{-5}$ K$^{-1}$, it contributes about $-0.11$ meV/K near room temperature. The model's own slope at 300 K is about 0.38 meV/K in magnitude, below its high-temperature limit of 0.55 meV/K because the optical oscillator is only partly excited. Expansion would thus be about 30% of the slope there.

GaN is also piezoelectric, which breaks the assumption of short-range coupling. I estimated this with the recoil expression above and

$$|g_q|^2=\frac{e^2K^2\hbar\omega}{2\epsilon_0\epsilon_rVq^2},$$

where $V$ is the crystal volume. The rough inputs are $K^2=0.03$, $\epsilon_r=9$, $v=5000$ m/s, and electron and hole masses of 0.2 and 1.5 free-electron masses. Numerical principal-value integration, summed over both band edges, gives a gap increase of about 0.65 meV at 20 K. This isotropic, single-band estimate far exceeds the synthetic 0.0185 meV reduction, so the model should not be used to predict GaN's actual shift at 20 K. At 20 K it remains small beside the disagreement between the fits.

The strain recoil left out of the model matters too. For these masses and this sound speed, $2mv^2/k_B$ is about 0.7 K for electrons and 5 K for holes, so its quadratic part is already present at 20 K. With rough deformation potentials of 3 to 8 eV at each band edge and a density of 6150 kg/m³, the recoil expression lowers the gap by about 0.03 to 0.2 meV at 20 K and 0.5 to 3.6 meV at 80 K. The 80 K figures give only an order of magnitude: a phonon of energy $2k_BT$ then has $q\approx4$ nm$^{-1}$, where the parabolic recoil energy would be about 3 eV for electrons and 0.45 eV for holes, beyond the range of a parabolic single band. The model's $T^4$ law therefore should not be read as GaN's law at these temperatures.

At 20 K the fitted gaps differ by 9.44 meV. With densities of states held fixed, the intrinsic density varies as $e^{-E/2k_BT}$, so the oscillator fit gives a value larger by

$$\exp\left(\frac{9.44}{2\times1.723}\right)\approx15 .$$

This is a formal factor: in so wide a gap the intrinsic density at 20 K is negligible, and dopants and defects control the carriers. Doping-induced gap narrowing, substrate strain and exciton effects are not sized here.

Near room temperature the choice matters little in this example: between 250 and 350 K both fits stay within 1 meV of the synthetic gap. For a cryogenic gap or a quoted $E(0)$, measure down to low temperature and read the gap from the cold data themselves. The fitted parameter is not a substitute: even with data from 10 to 600 K, the two fits miss the synthetic $E(0)$ by 2.4 and 2.8 meV, and with data from 10 to 300 K by 1.0 and 0.8 meV. Treat the spread between the formulas as a warning, not as a strict error bound.

Numbers in the example were calculated in double precision.
